**Acoustic-phonon mobility across the Kane-band crossover**

For nondegenerate electrons with fixed gap Eg and band-edge mass, equipartition acoustic scattering and unit overlap, the exponent p = −d ln μ/d ln T rises from 3/2 toward 4 as t = kT/Eg grows. Here μ is the mobility, T the temperature and k Boltzmann's constant. The program asserts that the closed-form mobility agrees with a k-space integral using finite-difference velocities and golden-rule rates. It also asserts the exponent identity, the increase of p on a grid of temperatures, both leading expansions and the high-temperature prefactor. Further assertions cover the two-band overlap factor, the anisotropic-mass factor and the limiting power with a midgap Fermi level. The output gives p = 3.37 at kT = Eg and p = 3.91 at kT = 10Eg. For rough lead telluride parameters at 300 K it gives an acoustic mobility of about 1500 cm²/Vs with p about 2.1. It also shows that a moving gap and polar optical scattering, both left out of the basic model, change that example strongly.

## Numerical check

```python
"""Acoustic-phonon mobility of nondegenerate electrons in a Kane band.

Result under test: with E(1+E/Eg) = hbar^2 k^2/(2m), a constant deformation
potential, phonon equipartition and unit overlap, p = -dln(mu)/dln(T) rises
steadily from 3/2 (kT << Eg) to 4 (kT >> Eg).
Symbols: t = kT/Eg, x = E/Eg, y = E/kT, eta = (Fermi level - band edge)/kT,
m = band-edge mass of one valley, mu = mobility. SI units inside functions.
Material inputs are rough values typical of n-type lead telluride.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import exp1, kve

e, hbar, kB = const.e, const.hbar, const.k
GAP = 0.31 * e
MASS = 0.10 * const.m_e
DEFORMATION = 22.0 * e
ELASTIC = 71e9
DENSITY = 8200.0
VALLEYS = 4
MASS_RATIO = 10.0
GAP_SLOPE = 0.42e-3 * e
LO_ENERGY = 0.014 * e
EPS_HIGH, EPS_STATIC = 33.0, 400.0
CARRIERS = 2e23
MELTING = 1200.0
NODES, WEIGHTS = np.polynomial.legendre.leggauss(400)


def band_energy(k, gap, mass):
    g = (hbar * k) ** 2 / (2 * mass)
    return 2 * g / (1 + np.sqrt(1 + 4 * g / gap))


def k_grid(T, gap, mass):
    """Quadrature nodes and weights in k, up to E = 45 kT."""
    top = 45 * kB * T
    kmax = np.sqrt(2 * mass * top * (1 + top / gap)) / hbar
    return kmax * (NODES + 1) / 2, kmax * WEIGHTS / 2, kmax


def overlap_factor(x):
    """Momentum-rate factor for equal deformation constants in both bands."""
    return 1 / 3 + 2 / (3 * (1 + 2 * x) ** 2)


def mobility_integral(T, gap=GAP, mass=MASS, eta=None, overlap=False, polar=False):
    """Relaxation-time mobility, integrated over k from the definition."""
    k, w, kmax = k_grid(T, gap, mass)
    energy = band_energy(k, gap, mass)
    h = 1e-6 * kmax
    v = (band_energy(k + h, gap, mass) - band_energy(k - h, gap, mass)) / (2 * h * hbar)
    states = k**2 / (2 * np.pi**2 * hbar * v)
    rate = 2 * np.pi / hbar * DEFORMATION**2 * kB * T / ELASTIC * states
    if overlap:
        rate = rate * overlap_factor(energy / gap)
    if polar:
        # Elastic estimate, unscreened; angular mean of (1-cos)/q^2 times k^2
        angular = 0.5 * np.sum(WEIGHTS * (1 - NODES) / (2 * (1 - NODES)))
        coupling = e**2 * LO_ENERGY / (2 * const.epsilon_0)
        coupling *= 1 / EPS_HIGH - 1 / EPS_STATIC
        phonons = 1 / np.tanh(LO_ENERGY / (2 * kB * T))
        rate = rate + 2 * np.pi / hbar * states * phonons * coupling * angular / k**2
    y = energy / (kB * T)
    if eta is None:
        f = np.exp(-y)
        slope = f
    else:
        f = 1 / (np.exp(y - eta) + 1)
        slope = f * (1 - f)
    return e / (3 * kB * T) * np.sum(w * k**2 * v**2 / rate * slope) / np.sum(w * k**2 * f)


def electron_density(T, eta):
    k, w, _ = k_grid(T, GAP, MASS)
    y = band_energy(k, GAP, MASS) / (kB * T)
    return VALLEYS / np.pi**2 * np.sum(w * k**2 / (np.exp(y - eta) + 1))


def parabolic_mobility(T):
    top = 2 * np.sqrt(2 * np.pi) * e * hbar**4 * ELASTIC
    return top / (3 * MASS**2.5 * (kB * T) ** 1.5 * DEFORMATION**2)


def kane_factor(t):
    """Closed form of mobility divided by parabolic mobility."""
    z = 1 / (2 * t)
    bracket = 1 / z - 1 + z * np.exp(z) * exp1(z)
    return np.sqrt(2 * np.pi) / 4 * z**1.5 * bracket / kve(2, z)


def slope_averages(t):
    """Averages of the logarithmic slopes of the two integrands."""
    u, w = 3.5 * (NODES + 1), 3.5 * WEIGHTS
    x = t * u**2
    base = w * u * np.exp(-u**2)
    norm_weight = base * np.sqrt(x * (1 + x)) * (1 + 2 * x)
    flow_weight = base * x * (1 + x) / (1 + 2 * x) ** 2
    s_norm = (1 + 2 * x) / (2 * (1 + x)) + 2 * x / (1 + 2 * x)
    s_flow = 1 / ((1 + x) * (1 + 2 * x))
    return (np.sum(norm_weight * s_norm) / np.sum(norm_weight),
            np.sum(flow_weight * s_flow) / np.sum(flow_weight))


def exponent(t):
    s_norm, s_flow = slope_averages(t)
    return 2 + s_norm - s_flow


def numerical_exponent(function, T):
    r = 1.001
    return -np.log(function(T * r) / function(T / r)) / (2 * np.log(r))


# Closed form and exponent against independent calculations
worst = 0.0
for t in (0.02, 0.1, 1.0, 10.0):
    T = t * GAP / kB
    direct = mobility_integral(T)
    worst = max(worst, abs(parabolic_mobility(T) * kane_factor(t) / direct - 1))
    derivative = numerical_exponent(lambda s: s**-1.5 * kane_factor(s), t)
    assert abs(derivative - exponent(t)) < 1e-5
assert worst < 1e-5
assert np.all(np.diff([exponent(t) for t in np.logspace(-3, 3, 61)]) > 0)
low_slope = (exponent(1e-4) - 1.5) / 1e-4
high_slope = (4 - exponent(1e3)) * 1e3
assert abs(low_slope - 39 / 4) < 0.02
assert abs(high_slope - 1) < 0.05
high_ratio = kane_factor(1e3) / (np.sqrt(np.pi) / 32 * 1e3**-2.5)
assert abs(high_ratio - 1) < 0.005

# Overlap factor from four-component eigenvectors of a two-band Hamiltonian
pauli_x = np.array([[0, 1], [1, 0]])
pauli_z = np.diag([1, -1])


def upper_states(x, cosine):
    p = np.sqrt(x * (1 + x))
    sine = np.sqrt(1 - cosine**2)
    H = 0.5 * np.kron(pauli_z, np.eye(2))
    H = H + p * np.kron(pauli_x, cosine * pauli_z + sine * pauli_x)
    return np.linalg.eigh(H)[1][:, 2:]


angle_nodes, angle_weights = np.polynomial.legendre.leggauss(8)
for x in (0.1, 1.0, 8.0):
    start = upper_states(x, 1.0)
    total = 0.0
    for c, w in zip(angle_nodes, angle_weights):
        overlap = np.sum(np.abs(upper_states(x, c).T @ start) ** 2) / 2
        total += 0.5 * w * (1 - c) * overlap
    assert abs(total - overlap_factor(x)) < 1e-10

# Ellipsoidal valley: mean squared velocity over the constant-energy surface
mt, ml = MASS_RATIO ** (-1 / 3), MASS_RATIO ** (2 / 3)
a = ((1 - NODES**2) / mt + NODES**2 / ml) / 2
surface = WEIGHTS * a**-1.5
v2 = ((1 - NODES**2) / mt**2 + NODES**2 / ml**2) / a
anisotropy = np.sum(surface * v2) / np.sum(surface) / 2
assert abs(anisotropy - (2 / mt + 1 / ml) / 3) < 1e-8

# Limiting power with a midgap Fermi level, and with overlap
T_high = 100 * GAP / kB
p_midgap = numerical_exponent(
    lambda T: mobility_integral(T, eta=-GAP / (2 * kB * T)), T_high)
p_overlap = numerical_exponent(lambda T: mobility_integral(T, overlap=True), T_high)
overlap_high = mobility_integral(T_high, overlap=True) / mobility_integral(T_high)
assert abs(p_midgap - 4) < 0.05 and abs(p_overlap - 4) < 0.05
assert abs(overlap_high - 3) < 0.1

print("INPUTS (rough, n-type lead telluride)")
print(f"gap {GAP/e:.2f} eV; valley mass {MASS/const.m_e:.2f} m_e; valleys {VALLEYS}")
print(f"deformation potential {DEFORMATION/e:.0f} eV; elastic constant {ELASTIC/1e9:.0f} GPa")
print(f"density {DENSITY/1000:.1f} g/cm3; mass ratio {MASS_RATIO:.0f}")
print(f"gap slope {GAP_SLOPE/e*1000:.2f} meV/K; LO phonon {LO_ENERGY/e*1000:.0f} meV")
print(f"dielectric constants: high-frequency {EPS_HIGH:.0f}, static {EPS_STATIC:.0f}")
print(f"electron density {CARRIERS/1e6:.1e} cm^-3; melting point about {MELTING:.0f} K")
print("CROSSOVER: kT/Eg, norm slope, flow slope, exponent p, mu/mu_par")
for t in (0.01, 0.1, 1.0, 10.0, 100.0):
    sn, sf = slope_averages(t)
    print(f"{t:7.2f} {sn:8.4f} {sf:8.4f} {exponent(t):8.4f} {kane_factor(t):11.4e}")
for target in (2.0, 3.0, 3.5):
    print(f"p = {target:.1f} at kT/Eg = {brentq(lambda t: exponent(t)-target, 1e-3, 100):.4f}")
print(f"largest relative error, closed form against k integral: {worst:.1e}")
print(f"low-t slope of p: {low_slope:.3f}; high-t value of t(4-p): {high_slope:.3f}")
print(f"mu/mu_par over its high-t asymptote, kT/Eg=1000: {high_ratio:.4f}")
print("EXAMPLE: T (K), kT (meV), kT/Eg, mu_par, mu (cm2/Vs), p")
for T in (200.0, 300.0, 400.0):
    t = kB * T / GAP
    mp = parabolic_mobility(T) * 1e4
    print(f"{T:.0f} {kB*T/e*1000:.2f} {t:.4f} {mp:.0f} {mp*kane_factor(t):.0f} {exponent(t):.3f}")
print(f"temperature where kT equals the gap: {GAP/kB:.0f} K")
print("NEGLECTED EFFECTS (n_i for a fixed gap and mirror bands)")
for T in (200.0, 300.0, 400.0):
    eta = brentq(lambda q: electron_density(T, q) - CARRIERS, -30, 10)
    ratio = mobility_integral(T, eta=eta) / mobility_integral(T)
    ni = electron_density(T, -GAP / (2 * kB * T)) / 1e6
    print(f"{T:.0f} K: eta {eta:.2f}, Fermi/Boltzmann mobility {ratio:.3f}, n_i {ni:.1e} cm^-3")
T = 300.0
base = mobility_integral(T)
print(f"anisotropic-mass mobility factor: {anisotropy:.3f}")
print(f"overlap mobility factor, 300 K: {mobility_integral(T, overlap=True)/base:.3f}")
p_ov = numerical_exponent(lambda s: mobility_integral(s, overlap=True), T)
print(f"exponent with overlap, 300 K: {p_ov:.3f}")


def moving_gap_mobility(T):
    gap = GAP + GAP_SLOPE * (T - 300)
    return mobility_integral(T, gap=gap, mass=MASS * gap / GAP)


print(f"exponent with moving gap and mass, 300 K: {numerical_exponent(moving_gap_mobility, T):.3f}")
polar_ratio = mobility_integral(T, polar=True) / base
p_polar = numerical_exponent(lambda s: mobility_integral(s, polar=True), T)
print(f"mobility factor with polar scattering (elastic estimate), 300 K: {polar_ratio:.3f}")
print(f"exponent with polar scattering (elastic estimate), 300 K: {p_polar:.3f}")
print(f"LO phonon energy over kT, 300 K: {LO_ENERGY/(kB*T):.3f}")
mean_energy = (1 + slope_averages(kB * T / GAP)[0]) * kB * T
k_mean = np.sqrt(2 * MASS * mean_energy * (1 + mean_energy / GAP)) / hbar
sound = np.sqrt(ELASTIC / DENSITY)
u = hbar * sound * k_mean * np.sqrt(2 * (1 - NODES)) / (kB * T)
equipartition = 0.5 * np.sum(WEIGHTS * (1 - NODES) * (u / 2) / np.tanh(u / 2))
assert abs(equipartition - 1) < 0.01
print(f"mean electron energy, 300 K: {mean_energy/e*1000:.1f} meV")
print(f"largest acoustic phonon there: {2*hbar*sound*k_mean/e*1000:.2f} meV")
print(f"rate error from equipartition: {abs(equipartition-1):.1e}")
T_gap = GAP / kB
mid_ratio = mobility_integral(T_gap, eta=-0.5) / mobility_integral(T_gap)
print(f"midgap Fermi level, kT=Eg: edge occupation {1/(np.exp(0.5)+1):.3f}, "
      f"mobility factor {mid_ratio:.3f}")
print(f"kT/Eg=100: p midgap {p_midgap:.3f}, p overlap {p_overlap:.3f}, "
      f"overlap factor {overlap_high:.3f}")
print("finished without a failed check")
```

Printed output:

```
INPUTS (rough, n-type lead telluride)
gap 0.31 eV; valley mass 0.10 m_e; valleys 4
deformation potential 22 eV; elastic constant 71 GPa
density 8.2 g/cm3; mass ratio 10
gap slope 0.42 meV/K; LO phonon 14 meV
dielectric constants: high-frequency 33, static 400
electron density 2.0e+17 cm^-3; melting point about 1200 K
CROSSOVER: kT/Eg, norm slope, flow slope, exponent p, mu/mu_par
   0.01   0.5368   0.9453   1.5914  9.0995e-01
   0.10   0.8092   0.6759   2.1333  4.6338e-01
   1.00   1.6097   0.2370   3.3727  2.6012e-02
  10.00   1.9512   0.0410   3.9103  1.5946e-04
 100.00   1.9950   0.0048   3.9902  5.4844e-07
p = 2.0 at kT/Eg = 0.0721
p = 3.0 at kT/Eg = 0.4855
p = 3.5 at kT/Eg = 1.3595
largest relative error, closed form against k integral: 8.1e-09
low-t slope of p: 9.743; high-t value of t(4-p): 0.997
mu/mu_par over its high-t asymptote, kT/Eg=1000: 0.9990
EXAMPLE: T (K), kT (meV), kT/Eg, mu_par, mu (cm2/Vs), p
200 17.23 0.0556 5207 3266 1.910
300 25.85 0.0834 2835 1463 2.057
400 34.47 0.1112 1841 796 2.181
temperature where kT equals the gap: 3597 K
NEGLECTED EFFECTS (n_i for a fixed gap and mirror bands)
200 K: eta -2.32, Fermi/Boltzmann mobility 0.977, n_i 2.6e+14 cm^-3
300 K: eta -3.04, Fermi/Boltzmann mobility 0.987, n_i 1.1e+16 cm^-3
400 K: eta -3.56, Fermi/Boltzmann mobility 0.991, n_i 7.9e+16 cm^-3
anisotropic-mass mobility factor: 1.508
overlap mobility factor, 300 K: 1.342
exponent with overlap, 300 K: 1.858
exponent with moving gap and mass, 300 K: 2.846
mobility factor with polar scattering (elastic estimate), 300 K: 0.326
exponent with polar scattering (elastic estimate), 300 K: 1.432
LO phonon energy over kT, 300 K: 0.542
mean electron energy, 300 K: 45.7 meV
largest acoustic phonon there: 1.44 meV
rate error from equipartition: 1.7e-04
midgap Fermi level, kT=Eg: edge occupation 0.378, mobility factor 0.738
kT/Eg=100: p midgap 3.995, p overlap 3.985, overlap factor 2.985
finished without a failed check
```
